# Thermodynamically consistent exponential-fitting fluxes for Fermi-Dirac statistics

## The situation

A bipolar transistor at zero bias carries no current. Its heavily doped layers are degenerate, and the density varies by orders of magnitude over a few mesh cells at each junction. The exponential-fitting (Scharfetter-Gummel) flux handles such variations for Boltzmann statistics. For Fermi-Dirac statistics the Einstein relation acquires a density-dependent factor, and a mesh edge needs one number to represent it. If that number is a plain average, a degenerate edge acts like a small battery, and a simulated n⁺–n junction can carry current at zero bias. This note shows why, gives two fluxes that do not, and sizes the defect in a GaAs collector junction.

## Model and conventions

Electrons have density $n=N_cF(\eta)$ with

$$F(\eta)=\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt x\,dx}{1+e^{x-\eta}},\qquad \eta=\psi-\varphi .$$

Here $\psi$ is the electrostatic and $\varphi$ the quasi-Fermi potential, both in units of $V_T=k_BT/q$. The band edge, $N_c$, $T$ and the mobility $\mu$ are uniform. The conventional current density is

$$J=-q\mu V_T n\,\partial_x\varphi=q\mu V_TN_c\,j,\qquad j=-F\,\partial_x\varphi .$$

A prime means $d/d\eta$. Since $\partial_x F=F'\partial_x\eta$,

$$j=F\partial_x\eta-F\partial_x\psi=g\,\partial_xF-F\,\partial_x\psi,\qquad g=F/F' .$$

The diffusion enhancement $g$ is 1 in the Boltzmann limit and grows with degeneracy. On an edge from $K$ to $L$ of length $h$, define

$$a=\eta_L-\eta_K,\quad p=\psi_L-\psi_K,\quad \lambda=\ln\frac{F_L}{F_K},\quad d=a-p=-(\varphi_L-\varphi_K).$$

A flux is called consistent if it vanishes exactly when $d=0$ and otherwise has the sign of $d$. The edge then dissipates power $JV_Td\ge0$ per unit area.

## The flux with a frozen enhancement

Take $\psi$ linear and $g$ constant on the edge. With $s=x/h$ and $u=p/g$, the equation is $hj=g\,\partial_sF-pF$. Multiplying by $e^{-us}/g$ gives

$$\partial_s\left(Fe^{-us}\right)=\frac{hj}{g}e^{-us}.$$

Integrating from 0 to 1,

$$F_Le^{-u}-F_K=\frac{hj}{g}\,\frac{1-e^{-u}}{u}.$$

Solving for the flux, with $B(x)=x/(e^x-1)$ and hence $B(-x)=x/(1-e^{-x})$,

$$hj=g\left[B(u)F_L-B(-u)F_K\right].\tag{1}$$

To read off its sign, write $B(\pm u)=\frac{u}{2}e^{\mp u/2}/\sinh(u/2)$, $F_L=\sqrt{F_KF_L}\,e^{\lambda/2}$ and $F_K=\sqrt{F_KF_L}\,e^{-\lambda/2}$. The exponentials combine into $2\sinh[(\lambda-u)/2]$, and $gu=p$, so

$$hj=\sqrt{F_KF_L}\;\frac{p\,\sinh[(\lambda-p/g)/2]}{\sinh[p/(2g)]}.\tag{2}$$

At equilibrium $p=a$. For $a\neq0$, (2) vanishes only if $\lambda=a/g$:

$$g_{\log}=\frac{a}{\lambda}=\frac{\eta_L-\eta_K}{\ln F_L-\ln F_K}.\tag{3}$$

Because $(\ln F)'=1/g$, we have $\lambda=\int_{\eta_K}^{\eta_L}d\eta/g$. The logarithmic average is therefore the harmonic mean of $g$ along $\eta$. With it, $\lambda-p/g=(a-p)/g=d/g$. In (2) the factor $p/\sinh[p/(2g)]$ is positive, so the flux has the sign of $d$, and consistency holds for any edge length and bias.

## What plain averages do

Let $r=1/g$, and let unlabelled functions be taken at the midpoint in $\eta$. For small $a$,

$$\lambda=ar+\frac{a^3r''}{24},\qquad r''=-\frac{g''}{g^2}+\frac{2g'^2}{g^3}.$$

The endpoint mean is $g_e=\frac12(g_K+g_L)=g+a^2g''/8$, so $a/g_e=ar-a^3g''/(8g^2)$. Subtracting,

$$\lambda-\frac a{g_e}=a^3\left[\frac{g''}{12g^2}+\frac{g'^2}{12g^3}\right]=\frac{a^3(g^2)''}{24g^3},$$

using $(g^2)''=2(gg''+g'^2)$. For small arguments (2) becomes $hj\approx Fg(\lambda-a/g_e)$, hence at equilibrium

$$hj_{\rm end}\approx F\,\frac{a^3(g^2)''}{24g^2}.\tag{4}$$

With the midpoint value of $g$ only the $r''$ term survives:

$$hj_{\rm mid}\approx F\,\frac{a^3(2g'^2-gg'')}{24g^2}.\tag{5}$$

At midpoint $\eta=1.5$ with $a=0.1$, the computed fluxes agree with (4) and (5) within 2 %.

Two limits show the behaviour.

- **Weak degeneracy.** From $F\approx e^\eta-2^{-3/2}e^{2\eta}$ follows $g\approx1+2^{-3/2}e^\eta$. To first order in $e^\eta$, (4) gives $hj_{\rm end}/F\approx a^3e^\eta/(12\cdot2^{3/2})$. Equation (5) gives half this size with the opposite sign. Both vanish in the Boltzmann limit.
- **Strong degeneracy.** Here $F\propto\eta^{3/2}$ and $g\approx2\eta/3$. Since $g$ is linear, the two averages coincide, and both give $hj/F\approx a^3/(12\eta^2)$.

For the endpoint mean the sign can be settled without small steps. If $g$ is convex, its endpoint mean exceeds its arithmetic mean over the interval, which exceeds the harmonic mean. Then $g_e>g_{\log}$, and (2) gives a spurious flux with the sign of $a$. Second differences of $g$ were positive at all 441 points of a uniform grid on $-10\le\eta\le12$; this is numerical evidence, not a proof.

## The excess-chemical-potential flux

Put the non-Boltzmann part into the potential instead. With $\nu=\eta-\ln F$, we have $\ln F=\psi-\nu-\varphi$. Differentiating and multiplying by $F$,

$$j=-F\partial_x\varphi=\partial_xF-F\,\partial_x(\psi-\nu).$$

This is a Boltzmann equation in the potential $\psi-\nu$. Taking that potential as linear on the edge gives (1) with $g=1$ and $p$ replaced by $Q$:

$$hj=B(Q)F_L-B(-Q)F_K,\qquad Q=p-(\nu_L-\nu_K)=p-a+\lambda.\tag{6}$$

Now $\lambda-Q=a-p=d$, and the steps that led to (2) give

$$hj=\sqrt{F_KF_L}\,\frac{Q}{\sinh(Q/2)}\,\sinh\frac d2 .\tag{7}$$

This is again consistent for any edge length and bias.

As a numerical check, 5000 random edges were drawn with $\eta$ in $[-6,12]$ and $d$ in $[-3,3]$. Neither consistent flux had the wrong sign on any edge with $|d|>10^{-6}$. The endpoint flux had it on 20.1 % of the edges.

## Consistent does not mean exact

With linear $\psi$ and the true $F(\eta)$, the constant edge flux $I=hj$ satisfies

$$\partial_s\eta=p+\frac{I}{F(\eta)},\qquad\text{so}\qquad\int_{\eta_K}^{\eta_L}\frac{d\eta}{p+Iw(\eta)}=1,\quad w=\frac1F .$$

Let $a$ and $d$ be small and of the same order, and let $A=p+Iw$ at the midpoint. Expanding the integrand to second order about the midpoint, where odd terms integrate to zero and $\int t^2dt=a^3/12$,

$$\frac aA-\frac{Iw''a^3}{24A^2}+\frac{I^2w'^2a^3}{12A^3}=1 .$$

Multiply by $A$ and insert the leading values $A=a$, $I=Fd$ in the corrections. Then use $I=F(A-p)$:

$$I=Fd\left[1-\frac{a^2Fw''}{24}+\frac{ad\,F^2w'^2}{12}\right].$$

From $w'=-F'/F^2$ follows $F^2w'^2=r^2$. From $F''/F=r'+r^2$ follows $Fw''=2r^2-F''/F=r^2-r'$. Thus

$$I=Fd\left[1+\frac{a^2(r'-r^2)}{24}+\frac{ad\,r^2}{12}\right].$$

For the logarithmic flux, $\sqrt{F_KF_L}=F(1+a^2r'/8)$, and the ratio of hyperbolic sines contributes $1+r^2(d^2-p^2)/24$. Since $p=a-d$, $d^2-p^2=2ad-a^2$. For the excess flux the factor is $1+(d^2-Q^2)/24$ with $Q\approx ra-d$, so $d^2-Q^2=2rad-r^2a^2$. Subtracting $I$ gives

$$\frac{hj_{\log}-I}{Fd}=\frac{a^2r'}{12},\qquad
\frac{hj_{\rm ex}-I}{Fd}=\frac{a^2r'}{12}+\frac{ad\,r(1-r)}{12}.\tag{8}$$

These agree with a shooting solution at midpoint $\eta=1$, $a=0.2$, $d=-0.15$ and $0.3$, within 3 % of the summed magnitudes of the two terms. Both errors vanish for Boltzmann statistics, where $r=1$. With degeneracy $r'<0$, so at leading order the logarithmic flux is too small in magnitude. The excess flux is algebraically larger relative to $Fd$ when $ad>0$ and smaller when $ad<0$. Neither scheme is uniformly the better one.

## Pseudocode

```
per node:
    F, F1 = fermi(eta)            # F and dF/deta
    lnF = log(F);  g = F/F1;  nu = eta - lnF

per edge K->L, logarithmic flux:
    a = eta_L - eta_K;  p = psi_L - psi_K
    if |a| < 1e-5:  gm = (g_K + g_L)/2
    else:           gm = a/(lnF_L - lnF_K)
    hj = gm*(B(p/gm)*F_L - B(-p/gm)*F_K)

per edge K->L, excess flux:
    Q = (psi_L - psi_K) - (nu_L - nu_K)
    hj = B(Q)*F_L - B(-Q)*F_K

B(x): 1 - x/2 if |x| < 1e-10, else x/expm1(x)

device:
    solve equilibrium Poisson with phi = 0
    Newton on Poisson and continuity for (psi, eta)
    check: zero bias gives J = 0 and d = 0 on every edge;
           under bias every edge has hj*d >= 0
```

Holes, with $\eta_p=\varphi_p-\psi$ plus a constant, follow by reversing both potentials. Use the same edge routine with $\eta_p$ and $-p$, and multiply by $-q\mu_pV_TN_v$.

**Cost.** All node quantities come from one evaluation of $F$ and $F'$, and each edge needs two Bernoulli functions. The logarithmic average adds one logarithm per node and one division per edge to the endpoint scheme. The midpoint scheme needs an extra Fermi integral per edge. In one dimension the Newton matrix is block tridiagonal, so a banded solver costs $O(N)$ per iteration for $N$ nodes.

**Stability.** In a one-dimensional device without generation or recombination, $j$ is constant. At zero bias $\sum d=0$ over the edges. A consistent flux gives every $d$ the sign of $j$, so all $d$ vanish and the zero-current state is the only steady one. Near it, (7) gives $hj\approx Gd$ with

$$G=\sqrt{F_KF_L}\,\frac{Q/2}{\sinh(Q/2)}>0 .$$

The same holds for the logarithmic flux with $Q$ replaced by $p/g$. The continuity equation linearized in $\varphi$ at fixed $\psi$ is then a resistor network with positive conductances.

**Rounding.** Equation (3) is $0/0$ in flat regions. At $|a|=10^{-5}$ the relative error of replacing it by the endpoint mean is $a^2(g^2)''/(24g^2)$, of order $10^{-12}$ or less; rounding in the division by so small a difference can cost more, up to a few $10^{-10}$ for $-10\le\eta\le12$ and about $2\times10^{-9}$ for $\eta$ up to 35. The excess flux has no such branch. If $\varphi$ is a solution variable, (7) keeps small currents that the difference in (6) loses to cancellation.

## One edge in numbers

Take $\eta_K=5$, $\eta_L=1$ at equilibrium, so $a=p=-4$. Then $F_K=8.8442$, $F_L=1.5756$ and $\lambda=-1.7251$. The averages are

$$g_{\log}=\frac{-4}{-1.7251}=2.3187,\qquad g_e=\frac{3.5763+1.5341}2=2.555 .$$

With $g_e$, $p/g_e=-1.565$ and $\lambda-p/g_e=-0.160$. Equation (2) gives

$$hj=3.733\times\frac{(-4)\sinh(-0.080)}{\sinh(-0.783)}\approx-1.38 .$$

For GaAs with $h=10$ nm and $\mu=5000$ cm²/Vs, the unit $q\mu V_TN_c/h$ is $9.01\times10^6$ A/cm², so the spurious current density is $-1.24\times10^7$ A/cm². The midpoint average gives $-5.3\times10^6$ A/cm².

The endpoint flux vanishes at $p=g_e\lambda=-4.408$ instead of $-4$. The edge acts like a battery of $-0.408\,V_T=-10.5$ mV, and for $0<d<0.408$ its current has the wrong sign.

Now let $d=-0.5$. The exact two-point flux is $-1.927$. Relative to it, the magnitude errors are +64 % for the endpoint mean, +21 % for the midpoint, −12 % for the logarithmic average and −8 % for the excess flux. Here $ad>0$, and the order of the last two is that of (8), although $|a|=4$ is not small.

## A collector junction

The device is a GaAs subcollector of 60 nm with $5\times10^{18}$ cm⁻³ donors, followed by a 240 nm collector with $2\times10^{16}$ cm⁻³, at 300 K. Then $\eta$ falls from 6.02 to −3.06, a built-in step of 235 mV, and $g$ from 4.21 to 1.02.

Near equilibrium the endpoint scheme obeys $hj/F\approx d+\sigma$ on each edge, with $\sigma=a^3(g^2)''/(24g^2)$ from (4). Summing over edges at zero bias removes $d$. Since $j$ is constant,

$$J\approx\frac{V_T\sum\sigma}{R},\qquad R=\sum\frac{h}{q\mu n}.\tag{9}$$

Each $\sigma$ scales as $h^3$ and the number of edges as $1/h$, so $J\propto h^2$. The mesh has a node at the junction, and that node is given the mean of the two dopings. Coarse-mesh values depend strongly on this choice. With the high or the low doping at that node, the current is −13451 or −12754 A/cm² at 10 nm and −3832 or −3732 A/cm² at 5 nm. All figures below use the mean. The self-consistent zero-bias currents are:

| $h$ (nm) | $J$ (A/cm²) |
|---|---|
| 10 | −7708 |
| 5 | −2758 |
| 2.5 | −814 |
| 1.25 | −215 |
| 0.625 | −54.6 |

The last ratio is 3.94, close to 4, and (9) predicts −54.6 A/cm² on the finest mesh. The early ratios are smaller. The cubic term is not at fault: on each mesh's equilibrium profile, $V_T\sum\sigma$ matches the unexpanded sum $V_T\sum(g_e\lambda-a)$ within 3 % at 10 nm and 0.1 % at 5 nm. The $h^2$ law also needs $a\propto h$, that is, a mesh that resolves the profile. The linearized screening length $\sqrt{\epsilon V_Tg/(qn)}$ is only about 4 nm in the subcollector, and the largest $|a|$ is 3.26, 2.18 and 1.31 at 10, 5 and 2.5 nm, so on the coarse meshes it does not yet halve with $h$.

With $R=1.18\times10^{-6}$ Ω cm², the 10 nm current corresponds to $-7708R=-9.1$ mV. The computed open-circuit voltage is −8.94 mV. At half that voltage the passive junction delivers 17 W/cm² to the external circuit. The midpoint average gives −1907 A/cm² on this mesh.

Started from the endpoint scheme's false state, both consistent schemes returned to zero current, with $|J|$ below $10^{-6}$ A/cm². With 5 mV on the right contact they both give −4297 A/cm² at 10 nm, against −4243 A/cm² on the finest mesh. The endpoint scheme gives −12038 A/cm², nearly the sum of the true response and its zero-bias current. The two consistent schemes hardly differ because at equilibrium $Q=\lambda=p/g_{\log}$, which gives both the same conductance on every edge, however degenerate. Their fluxes differ only at second order in $d$. Moreover, the strongly degenerate subcollector carries only 0.13 % of the resistance and so takes little of the bias.

## Beside a real transistor

The doping, collector thickness and collector mobility are rough typical values for a GaAs bipolar transistor. A real subcollector is thicker and has a lower mobility, but this matters little: with 500 nm and 1500 cm²/Vs in that layer, the added resistance lowers the false current at 10 nm by an estimated 3 %. Such transistors run at roughly $10^4$ to $10^5$ A/cm², so 7708 A/cm² is not small on that scale. It flows, however, only when the collector section is short-circuited by itself, as here. In a complete transistor at zero bias the p-type base lies in series and holds very few electrons. By (9) its large $R$ makes the false electron current tiny, and the defect shows mainly as a false step of the quasi-Fermi potential. The assumption that fails most clearly is local drift-diffusion: the mean free path is 79 nm, while the collector Debye length is 30 nm. A ballistic resistance of $7.8\times10^{-7}$ Ω cm², crudely added in series, would reduce the currents by about 40 %. In the subcollector, unscreened exchange would shift the Fermi-level states by about 19 meV (static screening roughly halves this), and nonparabolicity raises the density at fixed $\eta$ by 17 %. The density-gradient quantum potential reaches 4.7 meV in magnitude on the finest mesh and 5.8 meV in the limit of zero mesh size at the abrupt doping step (with the Boltzmann prefactor $\hbar^2/6m$; there $\eta\approx3.3$, and the Fermi-Dirac gradient correction lowers the limit to about 3 meV), and L-valley electrons amount to 1.2 % of the donors. The peak field is 160 kV/cm on the finest mesh and 169 kV/cm in the limit of zero mesh size, below the rough breakdown value of 400 kV/cm. At 400 K, with mobility held fixed, the false current at 10 nm is −7118 A/cm². These effects change the physical model; they do not excuse a current at equilibrium.

## Failure modes

- **A test that cannot see the fault.** In a mirror-symmetric n⁺–n–n⁺ device on a symmetric mesh, the $a^3$ contributions cancel and the terminal current vanishes, while individual edges are still wrong. Since $j=0$ there, the test $hj\,d\ge0$ is also passed trivially. Use an asymmetric degenerate junction, or check that $d=0$ on every edge at zero bias.
- **Reliance on refinement.** The spurious current falls as $h^2$, but a small true current can remain below it on any affordable mesh.
- **Varying material.** If the band edge changes along an edge, the relation $\eta=\psi-\varphi$ used here no longer holds with the bare $\psi$. The band term must enter the driving potential, or equilibrium is lost again. If only $N_c$ changes, the relation still holds, and a flux written in $F$ with an averaged $N_c$ as prefactor keeps equilibrium. A flux written in $n$ needs $\ln N_c$ in the driving potential.
- **Wide edges.** Consistency fixes the zero and the sign of the flux, not its size. The 8 % and 12 % errors above are for one edge spanning $4V_T$ in $\eta$.

The numerical output follows.

## Table of computed values

```
thermal voltage at 300 K: 25.852 mV
GaAs inputs: mass 0.067 m0, eps_r 12.9, mu 5000 cm2/Vs
Nc: 4.352e+17 cm^-3
donors: 5.0e+18 and 2.0e+16 cm^-3
layers: 60 nm and 240 nm
neutral eta: 6.016 and -3.064
g in layers: 4.207, 1.016
built-in step: 234.7 mV
edge: eta 5 -> 1, h = 10 nm
edge F: 8.8442, 1.5756; ln ratio -1.7251
edge g at ends: 3.5763, 1.5341
edge flux unit q mu Vt Nc/h: 9.013e+06 A/cm2
edge g, endpoint: 2.5552
edge g, midpoint: 2.4211
edge g, log: 2.3187
edge equilibrium h*j, endpoint: -1.37955 = -1.243e+07 A/cm2
edge equilibrium h*j, midpoint: -0.59034 = -5.321e+06 A/cm2
edge equilibrium h*j, log: 0.00000 = 0.000e+00 A/cm2
edge equilibrium h*j, excess: 0.00000 = 0.000e+00 A/cm2
edge phantom voltage, endpoint: -10.548 mV
edge with d = -0.5, exact h*j: -1.92669
  endpoint: -3.15504, error +63.75 %
  midpoint: -2.32646, error +20.75 %
  log: -1.70371, error -11.57 %
  excess: -1.77303, error -7.98 %
random edges with wrong sign, endpoint: 20.1 %
zero-bias J, endpoint, h = 10.0 nm: -7708 A/cm2
zero-bias J, endpoint, h = 5.0 nm: -2758 A/cm2
zero-bias J, endpoint, h = 2.5 nm: -814.3 A/cm2
zero-bias J, endpoint, h = 1.25 nm: -215.1 A/cm2
zero-bias J, endpoint, h = 0.625 nm: -54.61 A/cm2
last refinement ratio: 3.940
resistance: 1.180e-06 ohm cm2
predicted J at h = 0.625 nm: -54.64 A/cm2
zero-bias |J|, log and excess: below 1e-06 A/cm2
zero-bias J, midpoint, 10 nm: -1907 A/cm2
open-circuit voltage, endpoint, 10 nm: -8.9441 mV
power delivered at half of it: 17.2 W/cm2
J at 5 mV, log, 0.625 nm: -4242.8 A/cm2
J at 5 mV, 10 nm, log/excess/endpoint: -4296.5, -4296.5, -12038 A/cm2
exchange shift at Fermi level, n+: 18.8 meV
nonparabolic density gain at same eta, n+: 17.4 %
L-valley electrons, n+: 1.16 % of donors
largest density-gradient potential: 4.7 meV
peak field: 159.5 kV/cm (breakdown roughly 400)
mean free path: 79 nm; collector Debye length: 30.4 nm
ballistic resistance, collector: 7.76e-07 ohm cm2
holes in collector: 3e-04 cm^-3
n+ share of resistance: 0.13 %
zero-bias J, endpoint, 10 nm, 400 K: -7118 A/cm2
```
